**ZBL potential for argon and silicon at 1 Å**

The program evaluates V(r) = (Z₁Z₂e²/4πε₀r) φ(r/a), where Z₁ = 18 and Z₂ = 14 are the nuclear charges, r is the separation, a is the universal screening length and φ is the four-exponential screening function. At 1 Å the bare repulsion of 3628.7 eV is reduced to 60.47 eV. The program asserts that the Thomas-Fermi factor is consistent, that shell-by-shell quadrature of the equivalent charge cloud returns φ, and that the force and logarithmic slope agree with finite differences. Two-atom Newtonian trajectories confirm that, in the ZBL potential, a head-on ion needs 146.5 eV to reach 1 Å and that a 50 eV ion gets no closer to the silicon atom than 1.305 Å. A separately computed energy from overlapped free-atom Hartree-Fock densities is required to agree with ZBL within a factor of two; it comes out 18% higher at 1 Å and 12% higher at 0.5 Å. Its electrostatic part at 1 Å is negative, −32.5 eV, and the total is positive because of the kinetic part, +124.4 eV. The output also gives estimates, not tests, of the effects of ion charge, neighbouring atoms and electronic energy loss.

## Numerical verification

```python
# Result under test: the Ziegler-Biersack-Littmark (ZBL) universal potential
#   V(r) = Z1 Z2 e^2/(4 pi eps0 r) * phi(r/a),
#   a = 0.8854 a0/(Z1^0.23 + Z2^0.23),  phi(x) = sum_i c_i exp(-b_i x),
# gives about 60 eV for Ar (Z1=18) and Si (Z2=14) at r = 1 angstrom, where the
# bare nuclear repulsion is about 3.6 keV.
# Units: eV, angstrom, atomic mass unit; Hartree units inside the density part.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from pyscf import gto, scf

Z_AR, Z_SI = 18, 14
M_AR, M_SI = 39.95, 28.09
BOHR = const.physical_constants['Bohr radius'][0] * 1e10
HARTREE = const.physical_constants['Hartree energy in eV'][0]
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10   # eV angstrom
C = np.array([0.18175, 0.50986, 0.28022, 0.02817])
B = np.array([3.19980, 0.94229, 0.40290, 0.20162])
TF_FACTOR = 0.8854
a = TF_FACTOR * BOHR / (Z_AR**0.23 + Z_SI**0.23)


def phi(x, order=0):
    """Screening function or its derivative of the given order."""
    return float(np.sum(C * (-B)**order * np.exp(-B * x)))


def bare(r):
    return COULOMB * Z_AR * Z_SI / r


def zbl(r):
    return bare(r) * phi(r / a)


def force(r):
    x = r / a
    return bare(r) / r * (phi(x) - x * phi(x, 1))


# ---- the requested evaluation
r0 = 1.0
x0 = r0 / a
v0 = zbl(r0)
terms = C * np.exp(-B * x0)
assert 3500 < bare(r0) < 3700
assert 55 < v0 < 65
assert abs(phi(0.0) - 1) < 1e-4

# Thomas-Fermi equation: with V = Z phi/r and n = (2V)^(3/2)/(3 pi^2), the
# length 0.8854 Z^(-1/3) bohr must give phi'' = 1 * phi^(3/2)/sqrt(x).
length = TF_FACTOR * Z_AR**(-1 / 3)
tf_coefficient = (4 * np.pi * (2 * Z_AR)**1.5 / (3 * np.pi**2)
                  * length**1.5 / Z_AR)
assert abs(tf_coefficient - 1) < 1e-3   # 0.8854 is customary; the derived value is 0.88534

# Equivalent cloud: add up its shells and recover the screening function.
inside = quad(lambda x: x * phi(x, 2), 0, x0, epsabs=1e-12)[0]
outside = quad(lambda x: phi(x, 2), x0, 150, epsabs=1e-12, limit=200)[0]
phi_from_cloud = 1 - inside - x0 * outside
net_fraction = phi(x0) - x0 * phi(x0, 1)
assert abs(phi_from_cloud - phi(x0)) < 1e-6
assert abs((1 - inside) - net_fraction) < 1e-6

# Force and logarithmic slope against finite differences of the energy.
h = 1e-4
numeric_force = -(zbl(r0 + h) - zbl(r0 - h)) / (2 * h)
assert abs(numeric_force / force(r0) - 1) < 1e-5
slope = -1 + x0 * phi(x0, 1) / phi(x0)
numeric_slope = np.log(zbl(r0 * (1 + h)) / zbl(r0 * (1 - h))) / (2 * h)
assert abs(numeric_slope - slope) < 1e-4


# ---- head-on impact on a free silicon atom at rest
def closest_by_trajectory(energy):
    """Newtonian motion of both atoms in the laboratory frame."""
    def rates(t, y):
        f = force(y[1] - y[0])
        return [y[2], y[3], -f / M_AR, f / M_SI]

    def turning(t, y):
        return y[2] - y[3]
    turning.terminal = True
    turning.direction = -1
    start = [0.0, 12.0, np.sqrt(2 * energy / M_AR), 0.0]
    path = solve_ivp(rates, (0, 100), start, events=turning,
                     rtol=1e-9, atol=1e-10)
    assert len(path.t_events[0]) == 1
    end = path.y_events[0][0]
    return end[1] - end[0]


fraction = M_SI / (M_AR + M_SI)
e_needed = v0 / fraction
r_traj = closest_by_trajectory(e_needed)
assert abs(r_traj - r0) < 1e-4
e_etch = 50.0
r_etch = brentq(lambda r: zbl(r) - fraction * e_etch, 0.3, 5.0)
r_etch_traj = closest_by_trajectory(e_etch)
assert abs(r_etch_traj - r_etch) < 1e-4

# ---- pair energy from overlapped, unrelaxed free-atom densities
t_grid = np.linspace(np.log(1e-5), np.log(25.0), 1000)
r_grid = np.exp(t_grid)
cos_t, w_t = np.polynomial.legendre.leggauss(6)
azimuth = 2 * np.pi * np.arange(12) / 12
sin_t = np.sqrt(1 - cos_t**2)
directions = np.array([[s * np.cos(p), s * np.sin(p), c]
                       for c, s in zip(cos_t, sin_t) for p in azimuth])
weights = np.repeat(w_t / 2, 12) / 12


class FreeAtom:
    """Spherically averaged Hartree-Fock density and its potential."""

    def __init__(self, symbol, z, charge, spin):
        mol = gto.M(atom=symbol + ' 0 0 0', basis='cc-pvtz', charge=charge,
                    spin=spin, verbose=0)
        mf = scf.UHF(mol)
        mf.kernel()
        assert mf.converged
        dm = np.asarray(mf.make_rdm1())
        dm = dm[0] + dm[1]
        rho = np.zeros_like(r_grid)
        for d, w in zip(directions, weights):
            ao = mol.eval_gto('GTOval_sph', r_grid[:, None] * d)
            rho += w * np.einsum('pi,pi->p', ao @ dm, ao)
        self.z, self.electrons = z, z - charge
        self.log_rho = CubicSpline(t_grid, np.log(rho))
        n_in = CubicSpline(t_grid, 4 * np.pi * rho * r_grid**3)
        n_in = n_in.antiderivative()(t_grid)
        shell = CubicSpline(t_grid, 4 * np.pi * rho * r_grid**2)
        shell = shell.antiderivative()(t_grid)
        self.cloud = CubicSpline(t_grid, n_in / r_grid + shell[-1] - shell)

    def density(self, r):
        return np.exp(self.log_rho(np.log(np.maximum(r, r_grid[0]))))

    def potential(self, r):
        return self.z / r - self.cloud(np.log(np.maximum(r, r_grid[0])))


def frozen_energy(one, two, distance):
    """Electrostatic, kinetic and exchange parts in eV; distance in angstrom."""
    R = distance / BOHR
    mu_max = np.arccosh(2 * 22.0 / R - 1)
    g, wg = np.polynomial.legendre.leggauss(200)
    q, wq = np.polynomial.legendre.leggauss(140)
    mu = (g[:, None] + 1) * mu_max / 2
    th = (q[None, :] + 1) * np.pi / 2
    r1 = R / 2 * (np.cosh(mu) + np.cos(th))
    r2 = R / 2 * (np.cosh(mu) - np.cos(th))
    vol = (2 * np.pi * (R / 2)**3 * (np.sinh(mu)**2 + np.sin(th)**2)
           * np.sinh(mu) * np.sin(th)
           * wg[:, None] * mu_max / 2 * wq[None, :] * np.pi / 2)
    n1, n2 = one.density(r1), two.density(r2)
    assert abs(np.sum(vol * n1) - one.electrons) < 2e-3
    assert abs(np.sum(vol * n2) - two.electrons) < 2e-3
    es = two.z * one.potential(R) - np.sum(vol * n2 * one.potential(r1))
    es_swapped = one.z * two.potential(R) - np.sum(vol * n1 * two.potential(r2))
    assert abs(es - es_swapped) * HARTREE < 0.1   # quadrature error, eV
    c_kin = 0.3 * (3 * np.pi**2)**(2 / 3)
    c_ex = 0.75 * (3 / np.pi)**(1 / 3)
    kin = c_kin * np.sum(vol * ((n1 + n2)**(5 / 3) - n1**(5 / 3)
                                - n2**(5 / 3)))
    ex = -c_ex * np.sum(vol * ((n1 + n2)**(4 / 3) - n1**(4 / 3)
                               - n2**(4 / 3)))
    return HARTREE * np.array([es, kin, ex])


argon = FreeAtom('Ar', Z_AR, 0, 0)
argon_ion = FreeAtom('Ar', Z_AR, 1, 1)
silicon = FreeAtom('Si', Z_SI, 0, 2)
parts = frozen_energy(argon, silicon, r0)
parts_half = frozen_energy(argon, silicon, 0.5)
parts_ion = frozen_energy(argon_ion, silicon, r0)
# A factor of two: the fit averages over pairs, the functionals are local.
assert 0.5 < parts.sum() / v0 < 2
assert 0.5 < parts_half.sum() / zbl(0.5) < 2

# ---- other neglected effects
lattice = 5.43                         # angstrom, rough value for silicon
bond = np.sqrt(3) / 4 * lattice
# Ion above a top atom of Si(111); three back bonds slope below the surface.
r_neighbour = np.sqrt(r0**2 + bond**2 + 2 * r0 * bond / 3)
v_neighbours = 3 * zbl(r_neighbour)
# Lindhard-Scharff electronic stopping, an order-of-magnitude estimate here.
speed = np.sqrt(2 * e_needed * const.e / (M_AR * const.atomic_mass))
speed_ratio = speed / (const.alpha * const.c)
stopping = (8 * np.pi * COULOMB * BOHR * Z_AR**(7 / 6) * Z_SI
            / (Z_AR**(2 / 3) + Z_SI**(2 / 3))**1.5 * speed_ratio)
loss_per_length = stopping * 8 / lattice**3
path_length = 3.0

print(f"Z of argon, silicon: {Z_AR}, {Z_SI}")
print(f"e^2/(4 pi eps0) = {COULOMB:.4f} eV angstrom")
print(f"Bohr radius = {BOHR:.5f} angstrom")
print(f"Z1^0.23, Z2^0.23 = {Z_AR**0.23:.4f}, {Z_SI**0.23:.4f}")
print(f"screening length a = {a:.5f} angstrom")
print(f"separation r = {r0:.2f} angstrom, x = r/a = {x0:.4f}")
print(f"bare repulsion = {bare(r0):.1f} eV")
for i in range(4):
    print(f"term {i+1}: c = {C[i]:.5f}, b = {B[i]:.5f}, value = {terms[i]:.3e}")
print(f"phi(x) = {phi(x0):.6f}, sum of c = {C.sum():.5f}")
print(f"ZBL energy = {v0:.2f} eV = {v0/HARTREE:.3f} hartree")
print(f"reduction factor bare/ZBL = {bare(r0)/v0:.1f}")
print(f"Thomas-Fermi equation coefficient = {tf_coefficient:.5f}")
print(f"phi from shells of equivalent cloud = {phi_from_cloud:.6f}")
print(f"net charge fraction inside r = {net_fraction:.4f}")
print(f"x phi'(x) = {x0*phi(x0, 1):.5f}")
print(f"d ln V/d ln r = {slope:.3f}, finite difference {numeric_slope:.3f}")
print(f"repulsive force at r = {force(r0):.1f} eV/angstrom")
print(f"masses Ar, Si = {M_AR}, {M_SI} u")
print(f"fraction of ion energy for approach = {fraction:.4f}")
print(f"ion energy to reach r head-on = {e_needed:.1f} eV")
print(f"closest approach by trajectory = {r_traj:.5f} angstrom")
print(f"etch ion energy = {e_etch:.0f} eV, approach {fraction*e_etch:.2f} eV")
print(f"its closest approach = {r_etch:.4f} angstrom")
print(f"same by trajectory = {r_etch_traj:.4f} angstrom")
print("frozen free-atom densities, UHF/cc-pVTZ:")
print(f"  1 angstrom, electrostatic = {parts[0]:.1f} eV")
print(f"  1 angstrom, kinetic = {parts[1]:.1f} eV")
print(f"  1 angstrom, exchange = {parts[2]:.1f} eV")
print(f"  1 angstrom, total = {parts.sum():.1f} eV")
print(f"  1 angstrom, total/ZBL = {parts.sum()/v0:.3f}")
print(f"  0.5 angstrom, total = {parts_half.sum():.1f} eV")
print(f"  0.5 angstrom, ZBL = {zbl(0.5):.1f} eV")
print(f"  0.5 angstrom, total/ZBL = {parts_half.sum()/zbl(0.5):.3f}")
print(f"  1 angstrom, Ar+ density, total = {parts_ion.sum():.1f} eV")
print(f"  change due to ion charge = {parts_ion.sum()-parts.sum():.1f} eV")
print(f"rough Si lattice constant = {lattice} angstrom, bond {bond:.3f}")
print(f"distance to each back neighbour = {r_neighbour:.3f} angstrom")
print(f"repulsion from three neighbours = {v_neighbours:.2f} eV")
print(f"ion speed/Bohr speed = {speed_ratio:.5f}")
print(f"electronic loss estimate = {loss_per_length:.2f} eV/angstrom")
print(f"loss over {path_length:.0f} angstrom = "
      f"{loss_per_length*path_length:.1f} eV")
print("done: every assertion held")
```

Printed output:

```
Z of argon, silicon: 18, 14
e^2/(4 pi eps0) = 14.3996 eV angstrom
Bohr radius = 0.52918 angstrom
Z1^0.23, Z2^0.23 = 1.9441, 1.8349
screening length a = 0.12398 angstrom
separation r = 1.00 angstrom, x = r/a = 8.0655
bare repulsion = 3628.7 eV
term 1: c = 0.18175, b = 3.19980, value = 1.125e-12
term 2: c = 0.50986, b = 0.94229, value = 2.551e-04
term 3: c = 0.28022, b = 0.40290, value = 1.087e-02
term 4: c = 0.02817, b = 0.20162, value = 5.541e-03
phi(x) = 0.016665, sum of c = 1.00000
ZBL energy = 60.47 eV = 2.222 hartree
reduction factor bare/ZBL = 60.0
Thomas-Fermi equation coefficient = 1.00010
phi from shells of equivalent cloud = 0.016665
net charge fraction inside r = 0.0629
x phi'(x) = -0.04627
d ln V/d ln r = -3.776, finite difference -3.776
repulsive force at r = 228.4 eV/angstrom
masses Ar, Si = 39.95, 28.09 u
fraction of ion energy for approach = 0.4128
ion energy to reach r head-on = 146.5 eV
closest approach by trajectory = 1.00000 angstrom
etch ion energy = 50 eV, approach 20.64 eV
its closest approach = 1.3054 angstrom
same by trajectory = 1.3054 angstrom
frozen free-atom densities, UHF/cc-pVTZ:
  1 angstrom, electrostatic = -32.5 eV
  1 angstrom, kinetic = 124.4 eV
  1 angstrom, exchange = -20.7 eV
  1 angstrom, total = 71.2 eV
  1 angstrom, total/ZBL = 1.177
  0.5 angstrom, total = 645.0 eV
  0.5 angstrom, ZBL = 574.0 eV
  0.5 angstrom, total/ZBL = 1.124
  1 angstrom, Ar+ density, total = 74.9 eV
  change due to ion charge = 3.7 eV
rough Si lattice constant = 5.43 angstrom, bond 2.351
distance to each back neighbour = 2.845 angstrom
repulsion from three neighbours = 1.16 eV
ion speed/Bohr speed = 0.01216
electronic loss estimate = 1.05 eV/angstrom
loss over 3 angstrom = 3.2 eV
done: every assertion held
```
